# Slab and rod conductivity of an anisotropic crystal, and the obliquity of its heat flow

A crystal sample cut along a direction $\mathbf n$ has two limiting conductivities, one for a thin wide slab with normal $\mathbf n$ and one for a long thin rod with axis $\mathbf n$:

$$k_S = k_{ij}n_in_j ,\qquad k_R=\frac{1}{r_{ij}n_in_j},\qquad r=k^{-1},\qquad k_S\ge k_R .$$

The largest angle $\delta_{\max}$ between the heat flux and the negative temperature gradient follows from the largest and smallest principal conductivities $k_1$ and $k_3$:

$$\tan\delta_{\max}=\frac{k_1-k_3}{2\sqrt{k_1k_3}} .$$

This page derives these statements and applies them to a Bi₂Te₃ crystal cut off its cleavage plane.

## Premises and conventions

- Fourier's law holds: $q_i=-k_{ij}\,\partial_jT$, with summation over repeated indices. In vector form, $\mathbf q=-k\nabla T$ and $-\nabla T=r\mathbf q$.
- The tensor $k$ is symmetric, positive definite, uniform in space and independent of temperature. Its principal values are $k_1\ge k_2\ge k_3>0$.
- The state is steady and there are no heat sources, so $\nabla\cdot\mathbf q=0$.
- The sample is a right circular cylinder of length $L$, radius $R$ and cross-section $A=\pi R^2$. The unit vector $\mathbf n$ points along its axis. A point is written as $z\mathbf n+\mathbf y$, with $0\le z\le L$, $\mathbf y\perp\mathbf n$ and $|\mathbf y|=\rho\le R$.
- The end $z=0$ is held at $T_h$ and the end $z=L$ at $T_c<T_h$. The curved side is insulated. We write $\Delta T=T_h-T_c$.

If $Q$ is the total heat current, the conductance is $G=Q/\Delta T$ and the effective conductivity is $k_{\rm eff}=GL/A$. The slab is the limit $L/R\to0$, and the rod is the limit $L/R\to\infty$.

## Step 1: two minimum principles

Let $\mathbf m$ be the outward normal of the surface. Since $\nabla\cdot\mathbf q=0$, the divergence theorem gives

$$\int\nabla T\cdot k\nabla T\,dV=-\int\mathbf q\cdot\nabla T\,dV=-\oint T\,\mathbf q\cdot\mathbf m\,dS=Q\,\Delta T .$$

The side contributes nothing, the hot end gives $T_hQ$ and the cold end gives $-T_cQ$.

**Trial temperatures.** Let $\theta$ be continuous and piecewise smooth, with the same end temperatures as $T$. Put $u=\theta-T$. Then

$$\int\nabla\theta\cdot k\nabla\theta\,dV=Q\,\Delta T-2\int\mathbf q\cdot\nabla u\,dV+\int\nabla u\cdot k\nabla u\,dV .$$

The middle integral equals $\oint u\,\mathbf q\cdot\mathbf m\,dS$. It vanishes because $u=0$ on the ends and $\mathbf q\cdot\mathbf m=0$ on the side. The last integral is not negative. Hence

$$G\,\Delta T^2\le\int\nabla\theta\cdot k\nabla\theta\,dV. \tag{1}$$

**Trial fluxes.** Let $\mathbf J$ be piecewise smooth and free of divergence, with a continuous normal component across any internal surface. Let it be tangential to the insulated side and carry the same total current $Q$. Put $\mathbf v=\mathbf J-\mathbf q$. Then

$$\int\mathbf J\cdot r\mathbf J\,dV=\int\mathbf q\cdot r\mathbf q\,dV-2\int\mathbf v\cdot\nabla T\,dV+\int\mathbf v\cdot r\mathbf v\,dV .$$

The middle integral equals $\oint T\,\mathbf v\cdot\mathbf m\,dS$. It vanishes because $T$ is constant on each end and $\mathbf v$ carries no net current. The first integral on the right is $Q\,\Delta T=Q^2/G$. Hence

$$\frac{Q^2}{G}\le\int\mathbf J\cdot r\mathbf J\,dV. \tag{2}$$

## Step 2: bounds for every length and radius

In (1), take $\theta=T_h-\Delta T\,z/L$. Its gradient is $-(\Delta T/L)\mathbf n$, so

$$G\le\frac{A}{L}\,\mathbf n\cdot k\mathbf n .$$

In (2), take $\mathbf J=(Q/A)\mathbf n$, which gives

$$\frac1G\le\frac{L}{A}\,\mathbf n\cdot r\mathbf n .$$

With the definitions of $k_S$ and $k_R$ at the top of the page, the two results read

$$k_R\le k_{\rm eff}\le k_S. \tag{3}$$

It remains to show that the rod reaches the lower bound and the slab the upper one.

## Step 3: the two uniform fields

Define two vectors whose component along $\mathbf n$ is 1:

$$\mathbf j=\frac{k\mathbf n}{k_S}=\mathbf n+\mathbf s,\qquad \mathbf g=k_R\,r\mathbf n=\mathbf n+\mathbf t,\qquad \mathbf s,\mathbf t\perp\mathbf n .$$

The vector $\mathbf j$ has the direction of the flux when $-\nabla T$ lies along $\mathbf n$. The vector $\mathbf g$ has the direction of $-\nabla T$ when the flux lies along $\mathbf n$. The corresponding angles between flux and negative gradient are $\delta_S$ and $\delta_R$, with

$$\tan\delta_S=|\mathbf s|\equiv\sigma,\qquad \tan\delta_R=|\mathbf t|\equiv\tau .$$

The definitions give $r\mathbf j=\mathbf n/k_S$ and $k\mathbf g=k_R\mathbf n$. Therefore

$$\mathbf n\cdot r\mathbf j=\mathbf j\cdot r\mathbf j=\frac1{k_S},\qquad \mathbf n\cdot k\mathbf g=\mathbf g\cdot k\mathbf g=k_R. \tag{4}$$

## Step 4: the rod limit

Take $L>2R$. The insulated side calls for a flux along $\mathbf n$, hence for a gradient along $\mathbf g$. The isothermal ends call for a temperature that does not depend on $\mathbf y$. A trial temperature that joins the two is

$$\theta=T_h-\frac{\Delta T}{L}\left[z+\chi(z)\,\mathbf t\cdot\mathbf y\right].$$

Here $\chi$ rises linearly from 0 to 1 over a length $R$ at the hot end, stays at 1, and falls linearly to 0 over a length $R$ at the cold end. Then $-\nabla\theta=(\Delta T/L)\,\mathbf H$ with

$$\mathbf H=(1+\chi'\,\mathbf t\cdot\mathbf y)\mathbf n+\chi\mathbf t=(1-\chi+\chi'\,\mathbf t\cdot\mathbf y)\mathbf n+\chi\mathbf g .$$

By (4),

$$\mathbf H\cdot k\mathbf H=(1-\chi+\chi'\mathbf t\cdot\mathbf y)^2k_S+2\chi(1-\chi+\chi'\mathbf t\cdot\mathbf y)k_R+\chi^2k_R .$$

Over the circular cross-section, $\mathbf t\cdot\mathbf y$ has mean zero and mean square $\tau^2R^2/4$. In the end pieces $\chi'^2=1/R^2$. With $2\chi(1-\chi)+\chi^2=1-(1-\chi)^2$, the mean over a cross-section of an end piece is

$$\langle\mathbf H\cdot k\mathbf H\rangle=k_R+(1-\chi)^2(k_S-k_R)+\tfrac14\tau^2k_S .$$

In the middle piece, $\mathbf H=\mathbf g$ and the value is $k_R$. The mean of $(1-\chi)^2$ along an end piece is $1/3$, and the two end pieces fill the fraction $2R/L$ of the volume. Inequality (1) becomes

$$k_{\rm eff}\le k_R+\frac{2R}{L}\left[\frac{k_S-k_R}{3}+\frac{\tau^2k_S}{4}\right]. \tag{5}$$

Together with the lower bound in (3), this proves $k_{\rm eff}\to k_R$ as $L/R\to\infty$.

## Step 5: the slab limit

Take $L<R$. The wide isothermal faces call for a gradient along $\mathbf n$, hence for a flux along $\mathbf j$. The insulated rim calls for a flux without a radial component there. Let $\chi(\rho)$ now equal 1 for $\rho\le R-L$ and $(R-\rho)/L$ for $\rho>R-L$, so that it vanishes at the rim. A trial flux with $Q=A$, in units of flux that cancel from the result, is

$$\mathbf J=\left[1-\left(z-\tfrac L2\right)\mathbf s\cdot\nabla\chi\right]\mathbf n+\chi\,\mathbf s .$$

It is admissible for three reasons:

- Its divergence is $-\mathbf s\cdot\nabla\chi+\mathbf s\cdot\nabla\chi=0$. At $\rho=R-L$ the jump of $\nabla\chi$ changes the component along $\mathbf n$, which is tangential to that surface.
- On the rim $\chi=0$, so $\mathbf J$ is tangential to the side.
- The mean of $\mathbf s\cdot\nabla\chi$ over the azimuth is zero, so the current through each cross-section is $A$.

Write $\mathbf J=[1-\chi-(z-L/2)\,\mathbf s\cdot\nabla\chi]\mathbf n+\chi\mathbf j$ and use (4), together with $\mathbf n\cdot r\mathbf n=1/k_R$. In the rim zone, $(z-L/2)$ has mean zero and mean square $L^2/12$ over the thickness, and $(\mathbf s\cdot\nabla\chi)^2$ has the azimuthal mean $\sigma^2/(2L^2)$. Thus

$$\langle\mathbf J\cdot r\mathbf J\rangle=\frac1{k_S}+(1-\chi)^2\left(\frac1{k_R}-\frac1{k_S}\right)+\frac{\sigma^2}{24\,k_R}.$$

Inside the rim zone's inner edge, $\mathbf J=\mathbf j$ and the value is $1/k_S$. The ring between $\chi$ and $\chi+d\chi$ takes up the fraction $(2L/R)(1-\chi L/R)\,d\chi$ of the area, which is at most $(2L/R)\,d\chi$. The terms added to $1/k_S$ are not negative, so this larger fraction may be used in an upper bound. Inequality (2) becomes

$$\frac1{k_{\rm eff}}\le\frac1{k_S}+\frac{2L}{R}\left[\frac13\left(\frac1{k_R}-\frac1{k_S}\right)+\frac{\sigma^2}{24\,k_R}\right]. \tag{6}$$

Together with the upper bound in (3), this proves $k_{\rm eff}\to k_S$ as $L/R\to0$.

## Step 6: when the two values coincide

The order $k_S\ge k_R$ is contained in (3). The Cauchy–Schwarz inequality also supplies the condition for equality. Since $k$ is symmetric and positive definite, it has a symmetric square root, and

$$1=\left(k^{1/2}\mathbf n\cdot k^{-1/2}\mathbf n\right)^2\le(\mathbf n\cdot k\mathbf n)(\mathbf n\cdot r\mathbf n)=\frac{k_S}{k_R}.$$

Equality requires $k^{1/2}\mathbf n$ to be parallel to $k^{-1/2}\mathbf n$, which means that $k\mathbf n$ is parallel to $\mathbf n$. The slab and rod values therefore agree if and only if $\mathbf n$ is a principal direction.

## Step 7: the largest obliquity

Let $\mathbf e$ be the unit vector along $-\nabla T$. The flux is then parallel to $k\mathbf e$, and the angle $\delta$ between the two satisfies

$$\cos\delta=\frac{\mathbf e\cdot k\mathbf e}{|k\mathbf e|}.$$

Let $e_1,e_2,e_3$ be the components of $\mathbf e$ along the principal axes. Each principal value obeys $(k_1-k_a)(k_a-k_3)\ge0$. Multiply by $e_a^2$ and sum over $a$, using $\sum_a e_a^2=1$:

$$(k_1+k_3)\,\mathbf e\cdot k\mathbf e-|k\mathbf e|^2-k_1k_3=(k_1-k_2)(k_2-k_3)\,e_2^2\ge0 .$$

Division by $(k_1+k_3)|k\mathbf e|$ gives

$$\cos\delta\ge\frac{1}{k_1+k_3}\left(|k\mathbf e|+\frac{k_1k_3}{|k\mathbf e|}\right)\ge\frac{2\sqrt{k_1k_3}}{k_1+k_3}.$$

The second inequality is that of the arithmetic and geometric means, with equality for $|k\mathbf e|^2=k_1k_3$. Both equalities hold for

$$e_2=0,\qquad e_1^2=\frac{k_3}{k_1+k_3},\qquad e_3^2=\frac{k_1}{k_1+k_3},$$

because then $k_1^2e_1^2+k_3^2e_3^2=k_1k_3$. The bound is therefore reached. From $\cos\delta_{\max}$ it follows that $\sin\delta_{\max}=(k_1-k_3)/(k_1+k_3)$, and the quotient is

$$\tan\delta_{\max}=\frac{k_1-k_3}{2\sqrt{k_1k_3}}. \tag{7}$$

## Step 8: a crystal with a threefold axis

Let the $z$ axis of the crystal frame be a threefold axis. The tensor $k$ is unchanged by rotations through $2\pi/3$ and $4\pi/3$, so it equals its mean over these two rotations and the identity. The pair $(k_{xz},k_{yz})$ turns like a vector, and its mean over the three positions is zero. The pair $((k_{xx}-k_{yy})/2,\,k_{xy})$ turns through twice the angle, and its mean is also zero. What remains is

$$k=\mathrm{diag}(k_a,k_a,k_c).$$

Let $\mathbf n$ make the angle $\vartheta$ with the threefold axis, and let $k_a>k_c$. Then

$$k_S=k_a\sin^2\vartheta+k_c\cos^2\vartheta,\qquad \frac1{k_R}=\frac{\sin^2\vartheta}{k_a}+\frac{\cos^2\vartheta}{k_c}.$$

Multiplying the two expressions and using $(\sin^2\vartheta+\cos^2\vartheta)^2=1$ gives

$$\frac{k_S}{k_R}=1+\frac{(k_a-k_c)^2}{k_ak_c}\sin^2\vartheta\cos^2\vartheta. \tag{8}$$

The components of $k\mathbf n$ and $r\mathbf n$ across $\mathbf n$, divided by those along $\mathbf n$, have the magnitudes

$$\tan\delta_S=\frac{(k_a-k_c)\sin\vartheta\cos\vartheta}{k_a\sin^2\vartheta+k_c\cos^2\vartheta},\qquad \tan\delta_R=\frac{(k_a-k_c)\sin\vartheta\cos\vartheta}{k_c\sin^2\vartheta+k_a\cos^2\vartheta}. \tag{9}$$

By (7) with $k_1=k_a$ and $k_3=k_c$, neither angle exceeds $\delta_{\max}$. The components found in Step 7 show that the maximum occurs when $-\nabla T$ makes an angle $\vartheta_m$ with the threefold axis, where $\tan^2\vartheta_m=k_c/k_a$. The ratio (8) is largest at $\vartheta=\pi/4$, where it equals $1+\tan^2\delta_{\max}$.

## Numerical illustration: Bi₂Te₃ cut off the cleavage plane

**Orientation.** Bi₂Te₃ is listed with the tetradymite structure (Sudong Park 2016), whose space group $R\bar3m$ has a threefold axis along $c$. The cleavage plane is taken as the basal plane, which is perpendicular to $c$. A sample with $\mathbf n$ along $c$ would have $k_S=k_R=k_c$, so the cut is made instead parallel to $(01\bar15)$. In the hexagonal cell this plane contains the directions $\mathbf a_1$ and $\mathbf c/5-\mathbf a_2$. Their cross product gives the tilt of the plane normal from the $c$ axis:

$$\tan\vartheta=\frac{2c}{5\sqrt3\,a}.$$

The compiled lattice constants $a$ = 4.386 Å and $c$ = 30.497 Å (Xin Luo 2012) give $\vartheta$ = 58.1°.

**Conductivities.** The model carries heat by the lattice alone. The compiled lattice conductivity is a single number, 1.6 W/(m K) at 300 K (Cormac Toher 2017). The model assumes that this number is one third of the trace of $k$, and it takes an assumed ratio $k_a/k_c$ = 2. From $(2k_a+k_c)/3$ = 1.6 W/(m K) follow $k_a$ = 1.92 W/(m K) and $k_c$ = 0.960 W/(m K). The results below belong to this model.

| Quantity | Value |
|---|---|
| slab conductivity $k_S$ | 1.652 W/(m K) |
| rod conductivity $k_R$ | 1.501 W/(m K) |
| ratio $k_S/k_R$ | 1.101 |
| $\delta_S$, gradient along $\mathbf n$ | 14.6° |
| $\delta_R$, flux along $\mathbf n$ | 19.3° |
| $\delta_{\max}$, all directions | 19.5° |
| $\vartheta_m$, tilt of $-\nabla T$ from $c$ at $\delta_{\max}$ | 35.3° |

**Finite samples.** Consider a disc of thickness 1 mm and radius 10 mm, and a rod of length 10 mm and radius 0.5 mm, both with their axis along the same $\mathbf n$. By (3) and (6), the disc has an effective conductivity between 1.640 and 1.652 W/(m K). By (3) and (5), that of the rod lies between 1.501 and 1.511 W/(m K). The two intervals do not overlap, so in this model the disc has the larger effective conductivity although both samples have the same crystal orientation.